\section*{Weibull Shape of the Switching Voltage under a Linear Ramp}

A resistive memory cell held at constant voltage $V$ switches after a random time. If its characteristic switching time follows a power law, the reference values of time and voltage enter only through one constant $K$:
\begin{equation}
\tau(V)=\tau_0\left(\frac{V}{V_0}\right)^{-n}=K V^{-n},\qquad K=\tau_0V_0^{\,n}.
\end{equation}
Here $n>0$ is the acceleration exponent, and $\tau_0$ is the characteristic time at the reference voltage $V_0$. Now let the voltage rise from zero as $V=Rt$. The probability $F$ that the cell has switched by the time the ramp reaches $V$ is a pure number, and it can depend on $V$, $R$, $K$ and pure numbers, provided that the response to a changing voltage brings in no further scale. A product $V^aR^bK^c$ has the unit of voltage to the power $a+b+nc$ and the unit of time to the power $-b+c$. Both powers vanish if $b=c$ and $a=-(n+1)c$. Hence
\begin{equation}
F=\Phi\!\left(\frac{V^{n+1}}{RK}\right).
\label{dim}
\end{equation}
The combination $n+1$ is thus fixed before any statistics enter: $n$ comes from the acceleration, and the additional one from the ramp rate, which converts time into voltage. What remains is the function $\Phi$.

At constant voltage the switching times are taken to follow a Weibull law with shape parameter $\beta>0$,
\begin{equation}
F(t;V)=1-\exp\!\left[-\left(\frac{t}{\tau(V)}\right)^{\beta}\right],
\label{cvs}
\end{equation}
where neither $\beta$ nor $n$ depends on voltage. At $t=\tau(V)$ a fraction $1-e^{-1}$, about 63\%, has switched. This law describes constant voltages alone. To use it on a ramp one must say how a cell responds when the voltage changes.

The assumption made here is that voltage multiplies every microscopic rate by the same factor $a(V)=(V/V_0)^n$ and does nothing else. Let the vector $\mathbf p$ hold the probabilities of the internal states of the cell, and let $M$ be the constant, dimensionless matrix of transition rates at $V_0$ in units of $1/\tau_0$. Then
\begin{equation}
\frac{d\mathbf p}{dt}=\frac{a(V(t))}{\tau_0}\,M\mathbf p .
\end{equation}
Define the exposure
\begin{equation}
x(t)=\frac{1}{\tau_0}\int_0^t a(V(t'))\,dt',\qquad \frac{dx}{dt}=\frac{a(V(t))}{\tau_0}.
\label{exposure}
\end{equation}
Dividing the rate equation by $dx/dt$ gives $d\mathbf p/dx=M\mathbf p$, from which the voltage history has disappeared. Two cells prepared in the same way and given the same exposure therefore have the same probability of having switched, whatever waveforms they received. At constant voltage $x=t\,a(V)/\tau_0=t/\tau(V)$, so equation (\ref{cvs}) identifies the common function:
\begin{equation}
F=1-e^{-x^\beta}.
\label{common}
\end{equation}

An exact Weibull law with $\beta\neq1$ requires infinitely many internal states. With a finite number, the survival probability at large $x$ decays exponentially, apart from a possible power of $x$, and the law can hold only approximately over a limited range. A continuous spread of rates supplies the infinite set, and with it a shape parameter below one can arise without any ageing of the individual cell. Suppose that each RESET leaves the filament with a random rate factor $k$, which then stays frozen until the next SET, and that the cell switches without memory at the rate $k\,a(V)/\tau_0$. For given $k$ the survival probability is $e^{-kx}$. Take $k=1/(2Z^2)$, where $Z$ is a standard normal variable. The average survival is
\begin{equation}
S(x)=\sqrt{\frac{2}{\pi}}\int_0^\infty \exp\!\left(-\frac{z^2}{2}-\frac{x}{2z^2}\right)dz .
\end{equation}
Differentiation with respect to $x$ brings down a factor $-1/(2z^2)$. Substitute $z=\sqrt{x}/w$. Then $|dz|=\sqrt{x}\,dw/w^2$ and $1/(2z^2)=w^2/(2x)$, while the two terms in the exponent change places. The prefactors combine to
\begin{equation}
\frac{w^2}{2x}\,\frac{\sqrt{x}}{w^2}=\frac{1}{2\sqrt{x}},
\qquad\text{so that}\qquad
\frac{dS}{dx}=-\frac{S}{2\sqrt{x}} .
\end{equation}
With $S(0)=1$ the solution is $S=e^{-\sqrt{x}}$, which is the Weibull law with $\beta=1/2$. The cells with large $k$ switch first and leave the slow ones behind, so the switching rate of the surviving population falls although no cell changes. This model obeys the exposure rule by construction of its rates, and it serves as an illustration for the example below. The distribution of $k$ was chosen because it gives an exact Weibull law; it is not derived from the physics of HfO$_2$ filaments.

On the linear ramp, $dt=dV/R$, and the exposure is
\begin{equation}
x=\frac{1}{R\tau_0}\int_0^V\left(\frac{V'}{V_0}\right)^n dV'
=\frac{V^{n+1}}{(n+1)R\tau_0V_0^{\,n}} .
\label{rampx}
\end{equation}
This is the dimensionless group of equation (\ref{dim}) divided by $n+1$. Let $V_{63}$ be the voltage at which $x=1$:
\begin{equation}
V_{63}=\left[(n+1)R\tau_0V_0^{\,n}\right]^{1/(n+1)},\qquad x=\left(\frac{V}{V_{63}}\right)^{n+1}.
\label{scale}
\end{equation}
Inserting this $x$ in equation (\ref{common}) and multiplying the exponents gives
\begin{equation}
F(V)=1-\exp\!\left[-\left(\frac{V}{V_{63}}\right)^{s}\right],\qquad s=\beta(n+1).
\label{main}
\end{equation}
The switching voltage is Weibull distributed, and its shape parameter is the time shape parameter multiplied by the sum of the acceleration exponent and one. Under the exposure rule the one stands inside the bracket because the integration over time produces the exposure, which is only then raised to the power $\beta$.

Two limits show the role of each factor. If $n\to0$, voltage has no effect and merely labels the elapsed time, so the voltage distribution must have the shape $\beta$ of the time distribution, as $s=\beta$ says. If $\beta=1$, switching has no memory, the probability of switching per volt is proportional to $V^n$ for a surviving cell, and its integral gives $s=n+1$.

Equation (\ref{scale}) also gives
\begin{equation}
\ln V=\ln V_{63}+\frac{\ln x}{n+1},
\end{equation}
where $x$ is now the random exposure at which a cell switches. The ramp compresses the spread of the logarithm by $n+1$, for any distribution of $x$. A spread of rate prefactors among cells is therefore harmless, provided that $\beta$ was measured on the same population. A spread of $n$ among cells is different, because the cells then no longer share one factor $a(V)$.

The ramp rate enters the scale and not the shape. Since $V_{63}\propto R^{1/(n+1)}$, two ramp rates $R_1$ and $R_2$ yield
\begin{equation}
n+1=\frac{\ln(R_2/R_1)}{\ln\left[V_{63}(R_2)/V_{63}(R_1)\right]},\qquad \beta=\frac{s}{n+1}.
\label{invert}
\end{equation}
Ramps alone can thus supply both constant-voltage parameters, if the exposure rule and the power law hold over the voltages used.

The shape by itself does not establish the exposure rule. Consider a different rule, in which the switching rate of a surviving cell depends on the present voltage and on the time since the ramp began. Its hazard is $h=\beta t^{\beta-1}/\tau(V)^\beta$, which reproduces equation (\ref{cvs}) at constant voltage. On the ramp the integrated hazard is
\begin{align}
H&=\frac{\beta}{\tau_0^{\,\beta}}\left(\frac{R}{V_0}\right)^{n\beta}\int_0^{V/R}t^{\beta-1+n\beta}\,dt \nonumber\\
&=\frac{1}{(n+1)\tau_0^{\,\beta}}\left(\frac{R}{V_0}\right)^{n\beta}\left(\frac{V}{R}\right)^{\beta(n+1)}
=\frac{V^{\beta(n+1)}}{(n+1)\left(R\tau_0V_0^{\,n}\right)^\beta}.
\end{align}
The shape is again $\beta(n+1)$. The scale $V'_{63}$ follows from $H=1$. By equation (\ref{scale}), $(R\tau_0V_0^{\,n})^\beta=V_{63}^{\,s}/(n+1)^\beta$, and therefore
\begin{equation}
\frac{V'_{63}}{V_{63}}=(n+1)^{(1-\beta)/s}.
\label{clock}
\end{equation}
The two rules agree for $\beta=1$, where there is no memory to describe. Otherwise they can be told apart by comparing the measured ramp scale with the one predicted from constant-voltage data.

For an example, take the SET operation of a filamentary HfO$_2$ cell, with the rough values $\beta=0.5$, $n=30$, $\tau_0=1$~s at $V_0=0.50$~V, and $R=1$~V/s. The shape is $s=0.5\times31=15.5$. Taking $V_0$ out of the bracket in equation (\ref{scale}) gives
\begin{equation}
V_{63}=V_0\left[\frac{(n+1)R\tau_0}{V_0}\right]^{1/(n+1)}
=0.50\ \mathrm{V}\times62^{1/31}=0.571\ \mathrm{V},
\end{equation}
or 571~mV. One per cent of the cells have switched at the voltage $V_{1\%}=V_{63}(-\ln0.99)^{1/15.5}=0.4245$~V. At 1~V the same power law gives $\tau=2^{-30}$~s, or 0.93~ns. A ramp ten times faster raises $V_{63}$ by the factor $10^{1/31}=1.077$, to 0.615~V. This weak dependence makes equation (\ref{invert}) sensitive to error: the logarithm of the ratio is $\ln10/31\approx0.074$, so an error of 1\% in the measured ratio changes $n+1$ by about 13\% to first order (down by 12\% if the ratio is too large, up by 16\% if it is too small). With the alternative hazard, equation (\ref{clock}) gives the factor $31^{0.5/15.5}=1.117$ and a scale of 0.638~V, at the same shape of 15.5.

The waveform matters too. For a sweep $V=ct^p$ the exposure is proportional to $\int t^{pn}dt$, hence to $t^{pn+1}$. Since $t\propto V^{1/p}$, this is $V^{n+1/p}$, and the shape becomes $\beta(n+1/p)$. A quadratic sweep would give 15.25 in the example. If instead a linear ramp starts at $V_s>0$, the lower limit of the integral in equation (\ref{rampx}) is $V_s$, and $x\propto V^{n+1}-V_s^{\,n+1}$. The local slope of the Weibull plot is then
\begin{equation}
\frac{d\ln[-\ln(1-F)]}{d\ln V}=\frac{\beta(n+1)}{1-(V_s/V)^{n+1}} .
\end{equation}
It varies with $V$, so the distribution is no longer a two-parameter Weibull law. For a start at 0.40~V the slope at 0.4245~V is 18.4 instead of 15.5. The correction disappears quickly at higher voltage, because $n+1$ is large.

The power law itself is a stronger assumption. An exponential law $a(V)=\exp[n(V/V_0-1)]$ has the same value and the same logarithmic slope $n$ at $V_0$, and data from a narrow voltage range near $V_0$ may not separate the two. Its exposure on a ramp from zero is
\begin{equation}
x=\frac{V_0}{nR\tau_0}\left[e^{n(V/V_0-1)}-e^{-n}\right].
\end{equation}
Because $\ln[-\ln(1-F)]=\beta\ln x$, the local slope is $\beta V(dx/dV)/x$, or
\begin{equation}
\frac{d\ln[-\ln(1-F)]}{d\ln V}=\frac{\beta nV/V_0}{1-e^{-nV/V_0}} .
\end{equation}
The Weibull plot is now curved. Solving for the same two fractions gives $V_{63}=0.568$~V with slope 17.05, and a 1\% voltage of 0.415~V with slope 12.45. The scales differ by about 3~mV, while the slope changes markedly along the curve. Curvature in ramp data is therefore a reason to doubt a single exponent, but it has other causes. A late start produces it, with the slope rising towards low voltage instead of falling. So does any departure of the constant-voltage times from a Weibull law, since the ramp copies the curvature of their plot, in either direction, even when the power law is exact.

The difference becomes severe when ramp data are extrapolated to a read voltage. For ten years of continuous stress at 0.20~V, with $t_{10}$ denoting ten years, the disturbed fraction is
\begin{equation}
F=1-\exp\!\left\{-\left[\frac{t_{10}\,a(0.20\ \mathrm V)}{\tau_0}\right]^{1/2}\right\},
\end{equation}
with $a=0.4^{30}$ for the power law and $a=e^{-18}$ for the exponential law. The results are 1.9\% and 89\%. Two laws that nearly agree on the ramp scale thus disagree completely about retention under read stress, and a read voltage chosen from ramp data needs evidence for the acceleration law at low voltage.

The parameters place the model cell in the regime of sub-volt filamentary switching, with nanosecond times near 1~V if the power law is extrapolated that far, but $\beta$ and $n$ depend on the stack and on the preceding RESET and have to be measured for each device. Real cells also depart from the assumptions in ways that can be sized. The ramp may be applied as a staircase. With 10~mV steps, each held for 10~ms, the sum of the exposures up to a level $V$ is close to the integral up to $V$ plus half a step, by the midpoint rule. Direct summation, with interpolation between levels, gives $V_{63}=0.566$~V, lower by about half a step, and a mean slope of 15.4 between 0.42 and 0.63~V, when the fraction switched by the end of each step is plotted against the level. A cell recorded at a given level corresponds to a smooth-ramp voltage within half a step on either side, so a fit that treats the recorded levels as the switching voltages shows almost no shift. Leakage, including tunnelling, heats the filament. For an ohmic cell resistance of 100~k$\Omega$ and a thermal resistance of $10^6$~K/W, both rough, the rise at $V_{63}$ is $10^6\times0.571^2/10^5=3.3$~K. If the rates also carry an Arrhenius factor with an activation energy of 1.0~eV, numerical integration of the exposure gives a local slope of 15.9 at that voltage. This shift applies if $n$ was defined at fixed filament temperature; an electrically measured $n$ near the same voltage already contains it. The rise is proportional to the thermal resistance, which is poorly known: a value ten times larger gives 33~K, and heating is then no small correction. A current that grows faster than the voltage enlarges the shift as well. A series resistance of 3~k$\Omega$ reduces the cell voltage by the factor $1/1.03$. It multiplies $a$ by $1.03^{-n}$ and hence $V_{63}$ by $1.03^{30/31}$, giving 0.588~V, with no change of shape as long as the cell is ohmic. A tunnelling current grows faster than the voltage, so the fraction lost in the series resistance rises along the ramp and the slope is lowered, most at the upper end.

Ambient temperature has a larger effect. With the same activation energy, going from 300 to 358~K multiplies the rates by 527. At fixed $n$ and $\beta$ this divides $V_{63}$ by $527^{1/31}$, giving 0.467~V, and leaves $s$ unchanged. If voltage lowers an energy barrier by an amount independent of temperature, the logarithmic slope of $a(V)$ falls as $1/T$. A power law results when the lowering is proportional to $\ln V$, and at fixed $\beta$ the shape then drops to $0.5\,(30\times300/358+1)=13.1$. A lowering linear in $V$ gives the exponential law instead, which has no single shape. Nor need $\beta$ stay fixed: if the spread of $k$ is a spread of barrier heights, the slope of the early tail grows roughly in proportion to $T$ and offsets most of the drop. Finally, for a rough gap of 2~nm the mean field at $V_{63}$ is 2.9~MV/cm. This is not far below the breakdown field of HfO$_2$, roughly several MV/cm, and at 1~V the same gap carries 5~MV/cm, within that range. The model describes neither irreversible breakdown nor the current that flows after switching.

Numbers in the example were calculated in double precision.
